# Estimating the Pseudomagnetic Field of Strained Graphene: a program that tests the result

```python
"""Pseudomagnetic field of graphene under a uniaxial strain gradient.

Result under test, for valley K (valley K' has the opposite sign):
    B = hbar*beta/(2*e*a) * (1+nu) * g * sin(2*theta + phi)
a: bond length, beta: -dln(t)/dln(bond length), nu: Poisson ratio,
g: strain gradient, theta: angle of the pull, phi: angle of the gradient,
both angles measured from the zigzag direction x.
Tests: (1) numerical Dirac points and a finite-difference curl;
(2) Landau levels of a strip whose atoms lie on circular arcs.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy.constants import hbar, e, k as k_boltzmann
from scipy.linalg import eigh_tridiagonal

a, t, beta, nu = 0.142, 2.7, 3.0, 0.17      # rough typical graphene values
D, relax_fraction = 3.0, 0.4                # rough typical values
strain_change, distance = 0.01, 100.0
g = strain_change / distance                # 1/nm
flux = hbar / e * 1e18                      # hbar/e in T nm^2
v = 1.5 * t * a * 1e-9 / (hbar / e)         # m/s
K = 4 * np.pi / (3 * np.sqrt(3) * a)
bonds = a * np.array([[0, 1], [np.sqrt(3)/2, -0.5], [-np.sqrt(3)/2, -0.5]])


def field_formula(gradient, theta, phi):
    return flux*beta/(2*a) * (1+nu) * gradient * np.sin(2*theta + phi)


def landau(n, field):
    return v * np.sqrt(2 * hbar / e * field * n)


def dirac_shift(strain, valley=1, s=0.0):
    """Zero of the Bloch sum near valley*K, by Newton iteration.
    s: fraction of bond-length anisotropy removed by a sublattice shift."""
    shift = s * a * np.array([strain[0, 1], (strain[0, 0]-strain[1, 1])/2])
    lengths = np.linalg.norm(bonds + bonds @ strain + shift, axis=1)
    hop = t * np.exp(-beta * (lengths/a - 1))
    q = np.zeros(2)
    for _ in range(12):
        terms = hop * np.exp(1j * bonds @ (np.array([valley*K, 0]) + q))
        f, df = terms.sum(), 1j * terms @ bonds
        q = q - np.linalg.solve(np.array([df.real, df.imag]),
                                np.array([f.real, f.imag]))
    assert abs(f) < 1e-11
    return q


def field_numeric(theta, phi, valley=1, s=0.0):
    """Curl of A = -(hbar/e)*(Dirac-point shift) by central differences."""
    pull = np.array([np.cos(theta), np.sin(theta)])
    unit_strain = (1+nu) * np.outer(pull, pull) - nu * np.eye(2)
    uphill = np.array([np.cos(phi), np.sin(phi)])
    step = 10.0

    def A(r):
        return -flux * dirac_shift(g * (r @ uphill) * unit_strain, valley, s)

    dx, dy = np.array([step, 0.0]), np.array([0.0, step])
    return ((A(dx)-A(-dx))[1] - (A(dy)-A(-dy))[0]) / (2*step)


def strip(width, radius, q=0.0, valley=1, real_field=0.0, potential=0.0):
    """Chain Hamiltonian (diagonal, off-diagonal) of a bent zigzag strip.
    Hoppings follow from distances between atoms placed on circular arcs."""
    rows = int(round(width / (1.5*a)))
    y = np.empty(2*rows)
    y[0::2] = 1.5 * a * np.arange(rows)
    y[1::2] = y[0::2] + a/2
    y -= y.mean()
    r = radius + y - nu * y**2 / (2*radius)
    dx = np.where(np.arange(2*rows-1) % 2 == 0, np.sqrt(3)*a/2, 0.0)
    d = np.sqrt((r[1:]-r[:-1])**2
                + 4*r[1:]*r[:-1]*np.sin(dx/(2*radius))**2)
    hop = t * np.exp(-beta * (d/a - 1))
    y_mid = (y[1:] + y[:-1]) / 2
    phase = (valley*K + q - real_field*y_mid/flux) * dx
    off = hop * np.where(dx > 0, 2*np.cos(phase), 1.0)
    return potential * (1-nu) * y / radius, off


def positive_levels(*args, **kwargs):
    """Four lowest non-negative levels; the first belongs to n = 0."""
    diag, off = strip(*args, **kwargs)
    half = len(diag) // 2
    return eigh_tridiagonal(diag, off, eigvals_only=True, select='i',
                            select_range=(half, half+3))


deg = np.pi / 180
B = field_formula(g, 0, 90*deg)
R = 1 / g
assert 0.3 < B < 3.0

# Orientation law and valley sign from numerical Dirac points
cases = [(0, 90), (0, 0), (30, 30), (30, 120), (15, 70), (45, 100)]
oriented = []
for th, ph in cases:
    numeric = field_numeric(th*deg, ph*deg)
    oriented.append(numeric)
    assert abs(numeric - field_formula(g, th*deg, ph*deg)) < 2e-3*B
    assert abs(field_numeric(th*deg, ph*deg, -1) + numeric) < 1e-6*B
B_relaxed = field_numeric(0, 90*deg, s=relax_fraction)
assert abs(B_relaxed - (1-relax_fraction)*B) < 2e-3*B

# Landau levels of the really bent strip
wide = 400.0
levels = positive_levels(wide, R)
assert levels[0] < 1e-4
for n in (1, 2, 3):
    assert abs(levels[n]/landau(n, B) - 1) < 0.01
B_from_levels = (levels[1]/v)**2 / (2*hbar/e)

# Twice the gradient gives twice the field
steep = positive_levels(300.0, R/2)[1]
steep_ratio = (steep/levels[1])**2
assert abs(steep_ratio - 2) < 0.04

# Nearly the same field for an orbit centred on the stretched side
offset = 50.0
q_offset = beta*(1+nu)*g*offset/(2*a)
off_axis = positive_levels(wide, R, q=q_offset)[1]
assert abs(off_axis/levels[1] - 1) < 0.03

# A real field adds in one valley and subtracts in the other
ratio_K = (positive_levels(wide, R, real_field=B/2)[1]/levels[1])**2
ratio_Kp = (positive_levels(wide, R, valley=-1,
                            real_field=B/2)[1]/levels[1])**2
assert abs(ratio_K - 1.5) < 0.03 and abs(ratio_Kp - 0.5) < 0.02

# Unscreened deformation potential: its in-plane electric field squeezes
# the levels that share one wavevector
F = D * (1-nu) * g * 1e9                   # V/m
b = F / (v*B)
squeeze = (1 - b**2)**0.75
diag, off = strip(wide, R, potential=D)
E1 = landau(1, B)
up = eigh_tridiagonal(diag, off, eigvals_only=True, select='v',
                      select_range=(0.4*E1, 1.2*E1))
down = eigh_tridiagonal(diag, off, eigvals_only=True, select='v',
                        select_range=(-1.2*E1, -0.4*E1))
assert len(up) == 1 and len(down) == 1
squeezed = (up[0] - down[0]) / 2
assert abs(squeezed/levels[1] - squeeze) < 0.02
D_collapse = v*B / ((1-nu)*g*1e9)

narrow = positive_levels(distance, R)
magnetic_length = np.sqrt(flux / B)

print(f"Bond length a = {a:.3f} nm, hopping t = {t:.1f} eV")
print(f"beta = {beta:.1f}, Poisson ratio nu = {nu:.2f} (no unit)")
print(f"Strain change = {100*strain_change:.1f} % over {distance:.0f} nm")
print(f"Strain gradient g = {g:.1e} 1/nm")
print(f"Bending radius R = 1/g = {R/1000:.1f} um")
print(f"hbar/e = {flux:.1f} T nm^2")
print(f"beta/(2a) = {beta/(2*a):.3f} 1/nm")
print(f"Field without the factor 1+nu = {B/(1+nu):.3f} T")
print(f"Pseudomagnetic field, best orientation B = {B:.3f} T")
print(f"Dirac-point shift for 1 % strain (formula) = "
      f"{beta*(1+nu)*strain_change/(2*a):.4f} 1/nm")
for (th, ph), value in zip(cases, oriented):
    print(f"Numerical B, pull {th} deg, gradient {ph} deg = "
          f"{value + 0.0:.3f} T")
print(f"Dirac velocity v = {v:.3e} m/s")
print(f"Magnetic length = {magnetic_length:.1f} nm")
for n in (1, 2, 3):
    print(f"Level n={n}: formula {1000*landau(n, B):.2f} meV, "
          f"bent strip {1000*levels[n]:.2f} meV")
print(f"Width of that strip = {wide:.0f} nm")
print(f"Strain at its edges = +-{100*g*wide/2:.1f} %")
print(f"Field read back from level n=1 = {B_from_levels:.3f} T")
print(f"Field ratio when gradient is doubled = {steep_ratio:.3f}")
print(f"Level n=1, orbit {offset:.0f} nm off axis (stretched side) = {1000*off_axis:.2f} meV")
print(f"Added real field = {B/2:.3f} T")
print(f"Total/pseudo field with it: K {ratio_K:.3f}, K' {ratio_Kp:.3f}")
print(f"Strip {distance:.0f} nm wide: n=0 level {1000*narrow[0]:.2f} meV, "
      f"next {1000*narrow[1]:.2f} meV")
for trial in (2.0, 3.5):
    print(f"B if beta were {trial:.1f} = {B*trial/beta:.3f} T")
print(f"Anisotropy removed by sublattice shift s = {relax_fraction:.1f}")
print(f"B with that sublattice shift = {B_relaxed:.3f} T")
print(f"Deformation potential D = {D:.1f} eV")
print(f"In-plane electric field F = {F/1e5:.2f} kV/cm")
print(f"Ratio b = F/(vB) without sublattice shift = {b:.3f}")
print(f"Level factor at fixed wavevector: formula {squeeze:.3f}, "
      f"bent strip {squeezed/levels[1]:.3f}")
print(f"D at which the levels collapse without sublattice shift = {D_collapse:.2f} eV")
for T in (300, 77, 4):
    print(f"Thermal energy at {T} K = {1000*k_boltzmann*T/e:.2f} meV")
print(f"Mobility for mu*B = 1 without sublattice shift: {1e4/B:.0f} cm2/Vs")
print("PASS")
```

Running it gives:

```
Bond length a = 0.142 nm, hopping t = 2.7 eV
beta = 3.0, Poisson ratio nu = 0.17 (no unit)
Strain change = 1.0 % over 100 nm
Strain gradient g = 1.0e-04 1/nm
Bending radius R = 1/g = 10.0 um
hbar/e = 658.2 T nm^2
beta/(2a) = 10.563 1/nm
Field without the factor 1+nu = 0.695 T
Pseudomagnetic field, best orientation B = 0.813 T
Dirac-point shift for 1 % strain (formula) = 0.1236 1/nm
Numerical B, pull 0 deg, gradient 90 deg = 0.813 T
Numerical B, pull 0 deg, gradient 0 deg = 0.000 T
Numerical B, pull 30 deg, gradient 30 deg = 0.813 T
Numerical B, pull 30 deg, gradient 120 deg = 0.000 T
Numerical B, pull 15 deg, gradient 70 deg = 0.801 T
Numerical B, pull 45 deg, gradient 100 deg = -0.141 T
Dirac velocity v = 8.737e+05 m/s
Magnetic length = 28.4 nm
Level n=1: formula 28.59 meV, bent strip 28.59 meV
Level n=2: formula 40.44 meV, bent strip 40.44 meV
Level n=3: formula 49.52 meV, bent strip 49.52 meV
Width of that strip = 400 nm
Strain at its edges = +-2.0 %
Field read back from level n=1 = 0.813 T
Field ratio when gradient is doubled = 2.000
Level n=1, orbit 50 nm off axis (stretched side) = 28.67 meV
Added real field = 0.407 T
Total/pseudo field with it: K 1.500, K' 0.500
Strip 100 nm wide: n=0 level 5.65 meV, next 32.22 meV
B if beta were 2.0 = 0.542 T
B if beta were 3.5 = 0.949 T
Anisotropy removed by sublattice shift s = 0.4
B with that sublattice shift = 0.488 T
Deformation potential D = 3.0 eV
In-plane electric field F = 2.49 kV/cm
Ratio b = F/(vB) without sublattice shift = 0.350
Level factor at fixed wavevector: formula 0.906, bent strip 0.906
D at which the levels collapse without sublattice shift = 8.56 eV
Thermal energy at 300 K = 25.85 meV
Thermal energy at 77 K = 6.64 meV
Thermal energy at 4 K = 0.34 meV
Mobility for mu*B = 1 without sublattice shift: 12293 cm2/Vs
PASS
```
